# Fitting complex piezoelectric constants with a positive-semidefinite loss matrix: verification in Python

```python
# RESULT UNDER TEST
# The complex constants of a length-extensional piezoelectric bar can be fitted
# to its impedance spectrum with a positive-semidefinite loss matrix: take the
# free least-squares minimum if it is feasible, otherwise a rank-one loss matrix
# g g^T, certified by the gradient matrix G (G g = 0 and G semidefinite).
# SYMBOLS (time factor exp(+i omega t))
#   S = s T + d E,  D = d T + eps E,  M = [[s, d], [d, eps]] = M' - i M''
#   s compliance at constant field, d piezoelectric constant,
#   eps permittivity at constant stress, T stress, E field, Y = 1/Z admittance
#   p = (s', d', eps', s'', d'', eps'') in the reference units SCALE
import numpy as np
from scipy.constants import epsilon_0
from scipy.linalg import solve_banded

length, width, thick = 20e-3, 3e-3, 1e-3      # m
density = 7700.0                              # kg/m^3
drive = 0.1                                   # V, amplitude
field = drive / thick                         # V/m
sigma = 0.005                                 # noise of ln|Y| and of phase
freq = np.linspace(50e3, 100e3, 101)          # Hz
omega = 2 * np.pi * freq
SCALE = np.array([1e-11, np.sqrt(1e-19), 1e-8])

s_re, d_re, eps_re = 16e-12, -180e-12, 1800 * epsilon_0
s_im, eps_im = 0.015 * s_re, 0.020 * eps_re
d_im = -np.sqrt(s_im * eps_im)                # one dissipative mechanism
p_true = np.array([s_re, d_re, eps_re, s_im, d_im, eps_im]) / np.tile(SCALE, 2)


def admittance(s, d, eps):
    """Closed-form admittance, its bracket, and the bracket's derivatives."""
    x = 0.5 * omega * length * np.sqrt(density * s)
    ratio = np.tan(x) / x
    bracket = eps + d**2 / s * (ratio - 1)
    slopes = np.array([d**2 / s**2 * (1 + 0.5 / np.cos(x)**2 - 1.5 * ratio),
                       2 * d / s * (ratio - 1), np.ones_like(x)])
    return 1j * omega * width * length / thick * bracket, bracket, slopes


def constants(p):
    return (p[:3] - 1j * p[3:]) * SCALE


def model(p):
    """Admittance and derivative of ln Y with respect to scaled M."""
    y, bracket, slopes = admittance(*constants(p))
    return y, (slopes * SCALE[:, None] / bracket).T


def bar_fields(p, n=2000):
    """Finite-difference stress in the bar, admittance, local loss density."""
    s, d, eps = constants(p)
    h = length / n
    y, density_map = [], []
    for w in omega:
        q = density * w**2 * h**2
        band = np.ones((3, n - 1), complex)
        band[1] = -2 + q * s
        stress = np.zeros(n + 1, complex)
        stress[1:-1] = solve_banded((1, 1), band, np.full(n - 1, -q * d * field))
        mean_d = eps * field + d * stress.sum() / n
        y.append(1j * w * width * length * mean_d / drive)
        form = (-s.imag * abs(stress)**2 - 2 * d.imag * stress.real * field
                - eps.imag * field**2)
        density_map.append(0.5 * w * form)
    return np.array(y), np.array(density_map), h


def loss_matrix(p):
    return np.array([[p[3], p[4]], [p[4], p[5]]])


def smallest_loss(p):
    return np.linalg.eigvalsh(loss_matrix(p))[0]


def residuals(p, data):
    y, grad = model(p)
    r = np.log(y / data) / sigma
    jac = np.hstack([grad, -1j * grad]) / sigma
    return np.concatenate([r.real, r.imag]), np.vstack([jac.real, jac.imag])


def rank_one(x):
    return np.concatenate([x[:3], [x[3]**2, x[3] * x[4], x[4]**2]])


def residuals_rank_one(x, data):
    r, jac = residuals(rank_one(x), data)
    chain = np.zeros((6, 5))
    chain[:3, :3] = np.eye(3)
    chain[3:, 3:] = [[2 * x[3], 0], [x[4], x[3]], [0, 2 * x[4]]]
    return r, jac @ chain


def levenberg_marquardt(fun, x, data):
    damping = 1e-3
    r, jac = fun(x, data)
    for _ in range(200):
        normal, slope = jac.T @ jac, jac.T @ r
        newton = np.linalg.solve(normal, -slope)
        if -slope @ newton < 1e-10:
            x = x + newton
            r = fun(x, data)[0]
            return x, r @ r
        step = np.linalg.solve(normal + damping * np.diag(np.diag(normal)), -slope)
        r_new, jac_new = fun(x + step, data)
        if r_new @ r_new < r @ r:
            x, r, jac, damping = x + step, r_new, jac_new, damping / 10
        else:
            damping *= 10
    raise RuntimeError("fit did not converge")


def starting_point(data):
    f_max, f_min = freq[np.argmax(abs(data))], freq[np.argmin(abs(data))]
    s = 1 / (density * (2 * length * f_max)**2)
    x_p, x_1 = 0.5 * np.pi * f_min / f_max, 0.5 * np.pi * freq[0] / f_max
    k2 = 1 / (1 - np.tan(x_p) / x_p)
    eps = abs(data[0]) * thick / (omega[0] * width * length)
    eps /= 1 - k2 + k2 * np.tan(x_1) / x_1
    real = np.array([s, -np.sqrt(k2 * s * eps), eps]) / SCALE
    return np.concatenate([real, 0.02 * real])


def fit(data):
    """Free fit, then constrained fit; returns both with their chi-squares."""
    free, chi_free = levenberg_marquardt(residuals, starting_point(data), data)
    if smallest_loss(free) >= 0:
        return free, chi_free, free, chi_free
    values, vectors = np.linalg.eigh(loss_matrix(free))
    start = np.concatenate([free[:3], np.sqrt(values[1]) * vectors[:, 1]])
    x, chi = levenberg_marquardt(residuals_rank_one, start, data)
    return free, chi_free, rank_one(x), chi


def gradient_matrix(p, data):
    r, jac = residuals(p, data)
    g = jac.T @ r
    return np.array([[g[3], g[4] / 2], [g[4] / 2, g[5]]]), g[:3]


def clip(p, weight):
    """Remove the negative eigenvalue after rescaling the electric unit."""
    unit = np.diag([1.0, weight])
    values, vectors = np.linalg.eigh(unit @ loss_matrix(p) @ unit)
    fixed = (vectors * np.maximum(values, 0)) @ vectors.T
    back = np.linalg.inv(unit)
    fixed = back @ fixed @ back
    return np.concatenate([p[:3], [fixed[0, 0], fixed[0, 1], fixed[1, 1]]])


def chi_square(p, data):
    r = residuals(p, data)[0]
    return r @ r


# Admittance formula and energy balance against the finite-difference bar
y_bar, loss_bar, h = bar_fields(p_true)
y_formula, grad_formula = model(p_true)
assert np.max(abs(y_bar / y_formula - 1)) < 1e-4


def integrated_conductance(loss_map, step):
    total = (loss_map.sum(axis=1) - 0.5 * (loss_map[:, 0] + loss_map[:, -1])) * step
    return 2 * width * thick * total / drive**2


assert np.max(abs(integrated_conductance(loss_bar, h) / y_formula.real - 1)) < 1e-3

# Derivatives of ln Y, including the factor -i for the loss part
for j in range(6):
    shift = np.zeros(6)
    shift[j] = 1e-6
    numeric = np.log(model(p_true + shift)[0] / model(p_true - shift)[0]) / 2e-6
    expected = grad_formula[:, j] if j < 3 else -1j * grad_formula[:, j - 3]
    assert np.max(abs(numeric - expected)) < 1e-5 * np.max(abs(expected))

# Recovery from noise-free data made by the finite-difference bar
clean = levenberg_marquardt(residuals, starting_point(y_bar), y_bar)[0]
recovery = np.max(abs(clean / p_true - 1))
assert recovery < 1e-4

# Many noisy spectra
rng = np.random.default_rng(7)
jac_true = residuals(p_true, y_bar)[1]
information = jac_true.T @ jac_true
draws = 1000
rises, violated, dist_free, dist_con, err_free, err_con = [], [], [], [], [], []
chosen = None
for number in range(1, draws + 1):
    noise = rng.normal(size=freq.size) + 1j * rng.normal(size=freq.size)
    data = y_bar * np.exp(sigma * noise)
    free, chi_free, con, chi_con = fit(data)
    bad = smallest_loss(free) < 0
    if bad:
        assert np.trace(gradient_matrix(con, data)[0]) > 0
    rises.append(chi_con - chi_free)
    violated.append(bad)
    e_free, e_con = free - p_true, con - p_true
    dist_free.append(e_free @ information @ e_free)
    dist_con.append(e_con @ information @ e_con)
    err_free.append(e_free / p_true)
    err_con.append(e_con / p_true)
    if chosen is None and rises[-1] > 1:
        chosen = (number, data, free, chi_free, con, chi_con)
rises, dist_free, dist_con = map(np.array, (rises, dist_free, dist_con))
share_bad, share_large = np.mean(violated), np.mean(rises > 2.706)
assert 0.42 < share_bad < 0.62
assert 0.35 < rises.mean() < 0.68 and 0.025 < share_large < 0.085
assert np.all(dist_con <= dist_free + 0.1) and dist_con.mean() < dist_free.mean()
rms_free = 100 * np.sqrt(np.mean(np.array(err_free)**2, axis=0))
rms_con = 100 * np.sqrt(np.mean(np.array(err_con)**2, axis=0))

# The worked spectrum: certificate and direct search for a better feasible point
number, data, free, chi_free, con, chi_con = chosen
G, real_slope = gradient_matrix(con, data)
top = np.linalg.eigh(loss_matrix(con))[1][:, 1]
null_ratio = np.linalg.norm(G @ top) / np.trace(G)
assert null_ratio < 1e-3 and np.trace(G) > 0
assert con[0] > 0 and con[0] * con[2] > con[1]**2
jac = residuals(con, data)[1]
spread = np.linalg.cholesky(np.linalg.inv(jac.T @ jac))
tried, best_rise = 0, np.inf
for size in np.repeat(np.logspace(-2, 0.5, 40), 100):
    trial = con + size * spread @ rng.normal(size=6)
    if smallest_loss(trial) >= 0:
        tried += 1
        best_rise = min(best_rise, chi_square(trial, data) - chi_con)
assert tried > 500 and best_rise > -1e-8
clip_rises = [chi_square(clip(free, wt), data) - chi_free for wt in (1.0, 10.0)]
assert min(clip_rises) > chi_con - chi_free
assert abs(clip_rises[0] - clip_rises[1]) > 1e-3

# A positive conductance does not protect the free fit from local energy gain
y_free, loss_free, h = bar_fields(free)
y_con, loss_con, h = bar_fields(con)
assert np.max(abs(integrated_conductance(loss_free, h) / model(free)[0].real - 1)) < 1e-3
i_f, i_x = np.unravel_index(np.argmin(loss_free), loss_free.shape)
assert y_free.real.min() > 0 and loss_free.min() < 0
assert loss_con.min() > -1e-8 * loss_con.max()

# Neglected effects, for this bar
poisson, lead, transfer = 0.3, 1.0, 10.0
lateral = 0.5 * (poisson * np.pi / length)**2 * (width**2 + thick**2) / 12
f_mid = np.sqrt(freq[0] * freq[-1])
log_f = np.log(freq / f_mid)
causal = ((p_true[:3, None] - 2 / np.pi * p_true[3:, None] * log_f
           - 1j * p_true[3:, None]) * SCALE[:, None])
y_causal = admittance(*causal)[0]
p_causal, chi_causal = levenberg_marquardt(residuals, starting_point(y_causal), y_causal)
bias = 100 * (p_causal / p_true - 1)
eps_drift = 200 / np.pi * eps_im / eps_re * np.log(freq[-1] / freq[0])
peak = np.argmax(abs(y_bar))
s_c, d_c, _ = constants(p_true)
x_peak = 0.5 * omega[peak] * length * np.sqrt(density * s_c)
peak_stress = abs(d_c / s_c * field * (1 / np.cos(x_peak) - 1))
power = 0.5 * drive**2 * y_bar[peak].real
surface = 2 * (length * width + length * thick + width * thick)
errors = np.sqrt(np.diag(np.linalg.inv(information)))


def correlation(p):
    return abs(p[4]) / np.sqrt(p[3] * p[5])


print(f"Bar length, width, thickness: {length*1e3:.0f}, {width*1e3:.0f}, {thick*1e3:.0f} mm")
print(f"Density: {density:.0f} kg/m^3; drive amplitude: {drive:.1f} V")
print(f"Band: {freq[0]/1e3:.0f} to {freq[-1]/1e3:.0f} kHz, {freq.size} points")
print(f"Noise of modulus: {100*sigma:.1f} %; of phase: {1e3*sigma:.1f} mrad")
print(f"True coupling factor k31: {abs(d_re)/np.sqrt(s_re*eps_re):.4f}")
print(f"True loss tangents s, d, eps: {s_im/s_re:.4f}, {d_im/d_re:.4f}, {eps_im/eps_re:.4f}")
print(f"Sampled frequency of largest |Y|: {freq[peak]/1e3:.1f} kHz, |Z| = {1/abs(y_bar[peak]):.1f} ohm")
low = np.argmin(abs(y_bar))
print(f"Sampled frequency of smallest |Y|: {freq[low]/1e3:.1f} kHz, |Z| = {1e-3/abs(y_bar[low]):.2f} kohm")
print(f"Formula vs finite differences, largest relative gap: {np.max(abs(y_bar/y_formula-1)):.1e}")
print(f"Noise-free recovery, largest relative error: {recovery:.1e}")
print(f"Worked spectrum: number {number} of {draws}")
start = starting_point(data)
units = np.tile(SCALE, 2) / np.array([1e-12, 1e-12, epsilon_0] * 2)
names = ["s' (1/TPa)", "d' (pC/N)", "eps'/eps0", "s'' (1/TPa)", "d'' (pC/N)", "eps''/eps0"]
print("Constant: true | start | free fit | constrained fit | standard error of free fit")
for j, name in enumerate(names):
    row = np.array([p_true[j], start[j], free[j], con[j], errors[j]]) * units[j]
    print(f"{name}: " + " | ".join(f"{v:.4f}" for v in row))
print(f"|d''|/sqrt(s'' eps''), free and constrained: {correlation(free):.4f}, {correlation(con):.4f}")
print(f"Smallest scaled loss eigenvalue, free fit: {smallest_loss(free):.3e}")
print(f"Chi-square, free and constrained: {chi_free:.3f}, {chi_con:.3f}")
print(f"Rise of chi-square, constrained fit: {chi_con-chi_free:.3f}")
print(f"Rise after clipping, reference units: {clip_rises[0]:.3f}")
print(f"Rise after clipping, electric unit made 10 times smaller: {clip_rises[1]:.3f}")
print(f"Certificate: trace G = {np.trace(G):.3e}, |G g|/(|g| trace G) = {null_ratio:.1e}")
print(f"Feasible trial points: {tried}; smallest rise of chi-square: {best_rise:.2e}")
print(f"Free fit, smallest Re Y in band: {y_free.real.min()*1e6:.3f} uS")
print(f"Free fit, lowest sampled local loss density: {loss_free.min():.3e} W/m^3")
print(f"  at {freq[i_f]/1e3:.1f} kHz, {abs(i_x*h-length/2)*1e3:.2f} mm from the centre")
print(f"Constrained fit, lowest sampled local loss density: {loss_con.min():.3e} W/m^3")
print(f"Share of spectra whose free fit violates the condition: {share_bad:.3f}")
print(f"Mean rise of chi-square: {rises.mean():.3f}; share above 2.706: {share_large:.3f}")
print(f"Mean squared information distance, free: {dist_free.mean():.3f}, constrained: {dist_con.mean():.3f}")
print("RMS error of s'', d'', eps'', free fit: " + ", ".join(f"{v:.2f}" for v in rms_free[3:]) + " %")
print("RMS error of s'', d'', eps'', constrained: " + ", ".join(f"{v:.2f}" for v in rms_con[3:]) + " %")
print(f"Lateral inertia (Poisson ratio {poisson}): frequency lowered by {100*lateral:.3f} %")
print(f"  resulting bias of s': {200*lateral:.3f} %; its standard error: {100*errors[0]/p_true[0]:.3f} %")
print(f"Causal drift of eps' across the band: {eps_drift:.2f} %")
print("  bias of fitted s'', d'', eps'': " + ", ".join(f"{v:.2f}" for v in bias[3:]) + " %")
print(f"  |d''|/sqrt(s'' eps'') then: {correlation(p_causal):.4f}; misfit chi-square: {chi_causal:.3f}")
print(f"Lead resistance {lead:.0f} ohm relative to smallest sampled |Z|: {100*lead*abs(y_bar[peak]):.2f} %")
print(f"Peak stress at the sampled frequency of largest |Y|: {peak_stress/1e6:.3f} MPa")
print(f"Self-heating there, at {transfer:.0f} W/(m^2 K) surface transfer: {1e3*power/(transfer*surface):.2f} mK")
print("ALL CHECKS PASSED")
```

Output:

```
Bar length, width, thickness: 20, 3, 1 mm
Density: 7700 kg/m^3; drive amplitude: 0.1 V
Band: 50 to 100 kHz, 101 points
Noise of modulus: 0.5 %; of phase: 5.0 mrad
True coupling factor k31: 0.3565
True loss tangents s, d, eps: 0.0150, 0.0486, 0.0200
Sampled frequency of largest |Y|: 71.0 kHz, |Z| = 348.7 ohm
Sampled frequency of smallest |Y|: 75.0 kHz, |Z| = 26.06 kohm
Formula vs finite differences, largest relative gap: 2.8e-05
Noise-free recovery, largest relative error: 2.1e-07
Worked spectrum: number 5 of 1000
Constant: true | start | free fit | constrained fit | standard error of free fit
s' (1/TPa): 16.0000 | 16.1017 | 15.9991 | 15.9990 | 0.0007
d' (pC/N): -180.0000 | -181.4661 | -179.9493 | -179.9285 | 0.0670
eps'/eps0: 1800.0000 | 1799.8576 | 1800.1393 | 1799.9813 | 0.9222
s'' (1/TPa): 0.2400 | 0.3220 | 0.2408 | 0.2405 | 0.0007
d'' (pC/N): -8.7464 | -3.6293 | -8.7548 | -8.7863 | 0.0670
eps''/eps0: 36.0000 | 35.9972 | 35.1190 | 36.2487 | 0.9222
|d''|/sqrt(s'' eps''), free and constrained: 1.0117, 1.0000
Smallest scaled loss eigenvalue, free fit: -3.176e-04
Chi-square, free and constrained: 169.998, 171.967
Rise of chi-square, constrained fit: 1.968
Rise after clipping, reference units: 50.459
Rise after clipping, electric unit made 10 times smaller: 234.426
Certificate: trace G = 6.284e+03, |G g|/(|g| trace G) = 5.5e-09
Feasible trial points: 2012; smallest rise of chi-square: 1.05e-03
Free fit, smallest Re Y in band: 1.838 uS
Free fit, lowest sampled local loss density: -2.109e-02 W/m^3
  at 92.5 kHz, 0.00 mm from the centre
Constrained fit, lowest sampled local loss density: 4.015e-07 W/m^3
Share of spectra whose free fit violates the condition: 0.477
Mean rise of chi-square: 0.513; share above 2.706: 0.047
Mean squared information distance, free: 6.335, constrained: 5.820
RMS error of s'', d'', eps'', free fit: 0.29, 0.80, 2.63 %
RMS error of s'', d'', eps'', constrained: 0.28, 0.78, 2.10 %
Lateral inertia (Poisson ratio 0.3): frequency lowered by 0.093 %
  resulting bias of s': 0.185 %; its standard error: 0.004 %
Causal drift of eps' across the band: 0.88 %
  bias of fitted s'', d'', eps'': 0.48, 0.39, -0.23 %
  |d''|/sqrt(s'' eps'') then: 1.0026; misfit chi-square: 16.707
Lead resistance 1 ohm relative to smallest sampled |Z|: 0.29 %
Peak stress at the sampled frequency of largest |Y|: 0.088 MPa
Self-heating there, at 10 W/(m^2 K) surface transfer: 7.79 mK
ALL CHECKS PASSED
```
